# The inelastic conductance step of one symmetrically coupled level: a numerical check

```python
"""Inelastic conductance step of one level coupled to one vibration, order M^2.

Result under test (zero temperature, equal wide-band leads, mode in its ground
state, chemical potentials +U/2 and -U/2): at U = omega the conductance jumps by
  (2e^2/h) (4 M^2/Gamma^2) Tp Tm (1 - Tp - Tm),
where Tp, Tm are the bare transmissions at energies +omega/2 and -omega/2.
Symbols: eps level energy, gam = Gamma full level width, omega mode energy,
M coupling energy, share = Gamma_left/Gamma, U = e times voltage.
Inside the functions currents are in units of (2e/h) M^2, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Gauss nodes on [0,1], mapped so that logarithms at segment ends are harmless
nodes, weights = np.polynomial.legendre.leggauss(120)
nodes, weights = (nodes + 1) / 2, weights / 2
MAP = nodes**3 * (10 - 15 * nodes + 6 * nodes**2)
MAP_W = 30 * nodes**2 * (1 - nodes)**2 * weights


def integrate(fun, cuts):
    cuts = sorted(cuts)
    total = 0.0
    for a, b in zip(cuts[:-1], cuts[1:]):
        if b - a > 1e-12:
            total += (b - a) * np.sum(MAP_W * fun(a + (b - a) * MAP))
    return total


def green(E, eps, gam):
    return 1 / (E - eps + 0.5j * gam)


def spectral(E, eps, gam):
    return -2 * green(E, eps, gam).imag


def half_line(z, mu, eps, gam, above):
    """Integral of spectral(x)/(z-x) over x > mu (above) or x < mu."""
    result = 0
    for sign in (1, -1):
        pole = eps + sign * 0.5j * gam
        at_mu = np.log(mu - pole) - np.log(z - mu)
        if above:
            part = -1j * np.pi - at_mu
        else:
            part = at_mu + sign * 1j * np.pi
        result = result - 1j * sign * part / (z - pole)
    return result


def hartree(U, eps, gam, omega, share):
    n = sum(s * (1 + 2 / np.pi * np.arctan(2 * (mu - eps) / gam))
            for s, mu in ((share, U / 2), (1 - share, -U / 2)))
    return -2 * n / omega


def fock(E, U, eps, gam, omega, share=0.5):
    z = np.asarray(E) + 0j
    total = 0
    for s, mu in ((share, U / 2), (1 - share, -U / 2)):
        total = total + s * (half_line(z - omega, mu, eps, gam, True)
                             + half_line(z + omega, mu, eps, gam, False))
    return total / (2 * np.pi)


def window_cuts(U, omega):
    b = U / 2 - abs(U - omega)
    return [-U / 2, U / 2] + ([b, -b] if abs(b) < U / 2 else [])


def current_total(U, eps, gam, omega):
    """Correction to the current from the spectral function, equal leads."""
    shift = hartree(U, eps, gam, omega, 0.5)
    return integrate(lambda E: -gam / 2 * (green(E, eps, gam)**2 * (
        fock(E, U, eps, gam, omega) + shift)).imag, window_cuts(U, omega))


def current_elastic(U, eps, gam, omega, share=0.5):
    shift = hartree(U, eps, gam, omega, share)

    def integrand(E):
        g = green(E, eps, gam)
        sigma = fock(E, U, eps, gam, omega, share) + shift
        return share * (1 - share) * gam**2 * 2 * abs(g)**2 * (g * sigma).real
    return integrate(integrand, window_cuts(U, omega))


def current_inelastic(U, eps, gam, omega, share=0.5):
    """Golden-rule current: left to right with emission of one quantum."""
    if U <= omega:
        return 0.0
    return integrate(lambda E: share * (1 - share) * gam**2 * abs(
        green(E, eps, gam) * green(E - omega, eps, gam))**2,
        [omega - U / 2, U / 2])


def numeric_step(current, omega):
    """Jump of dI/dU at U = omega from second differences of the current."""
    def kink(h):
        return (current(omega + h) + current(omega - h) - 2 * current(omega)) / h
    h = 1e-3 * omega
    return 4 * kink(h) - 4 * kink(2 * h) + kink(4 * h)


def numeric_log(current, omega):
    """Coefficient of ln|U-omega| in dI/dU from odd differences."""
    def odd(h):
        return (current(omega + h) - current(omega - h)) / h
    h = 1e-3 * omega
    first, second = odd(2 * h) - odd(h), odd(4 * h) - odd(2 * h)
    return (2 * first - second) / (2 * np.log(2))


def edge_lorentz(eps, gam, omega):
    return [1 / (1 + (2 * (e - eps) / gam)**2) for e in (omega / 2, -omega / 2)]


def step_formula(eps, gam, omega, share=0.5):
    lp, lm = edge_lorentz(eps, gam, omega)
    return (16 * share * (1 - share) / gam**2 * lp * lm
            * (1 - 2 * ((1 - share) * lp + share * lm)))


def log_formula(eps, gam, omega):
    tp, tm = edge_lorentz(eps, gam, omega)
    return (8 / (np.pi * gam**3) * tp * tm
            * ((omega / 2 - eps) * tp - (-omega / 2 - eps) * tm))


# --- self-energy against exact diagonalization, excited occupation ---
low, zed, one = np.array([[0, 1.], [0, 0]]), np.diag([1., -1.]), np.eye(2)
nb = 5
boson = np.diag(np.sqrt(np.arange(1, nb)), 1)


def kron(*ops):
    out = np.eye(1)
    for op in ops:
        out = np.kron(out, op)
    return out


c = [kron(low, one, one, np.eye(nb)), kron(zed, low, one, np.eye(nb)),
     kron(zed, zed, low, np.eye(nb))]
b_op = kron(one, one, one, boson)
h1 = np.array([[0.2, 0.5, 0.3], [0.5, -0.7, 0.0], [0.3, 0.0, 0.9]])
lev, orb = np.linalg.eigh(h1)
occ = np.array([1, 0, 1])
start = np.zeros(8 * nb)
start[0] = 1
for k in np.flatnonzero(occ):
    start = sum(orb[j, k] * c[j].T for j in range(3)) @ start
w_ed, z_ed = 0.37, 0.3 + 0.4j


def exact_green(M):
    H = sum(h1[i, j] * c[i].T @ c[j] for i in range(3) for j in range(3))
    H = H + w_ed * b_op.T @ b_op + M * c[0].T @ c[0] @ (b_op + b_op.T)
    if M == 0:
        energy, psi = start @ H @ start, start
    else:
        vals, vecs = np.linalg.eigh(H)
        pick = np.argmax(abs(start @ vecs))
        energy, psi = vals[pick], vecs[:, pick]
    ident = np.eye(len(H))
    add, rem = c[0].T @ psi, c[0] @ psi
    return (add @ np.linalg.solve(z_ed * ident - H + energy * ident, add)
            + rem @ np.linalg.solve(z_ed * ident + H - energy * ident, rem))


M_ed = 2e-3
g_ed = exact_green(0)
ed_side = (exact_green(M_ed) - g_ed) / M_ed**2
wt = orb[0]**2
sigma_ed = (np.sum(wt * ((1 - occ) / (z_ed - lev - w_ed) + occ / (z_ed - lev + w_ed)))
            - 2 / w_ed * np.sum(wt * occ))
ed_error = abs(ed_side / (g_ed**2 * sigma_ed) - 1)
assert ed_error < 1e-3

# --- closed form of the self-energy against quadrature ---
e_t, g_t, w_t, U_t, z_t = 0.35, 1.0, 0.6, 0.9, 0.3 + 0.2j
direct = 0
for mu in (U_t / 2, -U_t / 2):
    for lo, hi, s in ((mu, np.inf, -1), (-np.inf, mu, 1)):
        def kernel(x):
            return spectral(x, e_t, g_t) / (z_t + s * w_t - x) / (4 * np.pi)
        direct += quad(lambda x: kernel(x).real, lo, hi, limit=200)[0]
        direct += 1j * quad(lambda x: kernel(x).imag, lo, hi, limit=200)[0]
assert abs(direct - fock(z_t, U_t, e_t, g_t, w_t)) < 1e-6

# --- current conservation: total = elastic + inelastic ---
for U in (0.4, 1.0, 1.5):
    both = current_elastic(U, e_t, g_t, w_t) + current_inelastic(U, e_t, g_t, w_t)
    assert abs(current_total(U, e_t, g_t, w_t) - both) < 1e-8

# --- step, its two parts, and the logarithm, at finite omega/Gamma ---
for e in (0.0, 0.35, 0.8):
    tp, tm = edge_lorentz(e, g_t, w_t)

    def total(U):
        return current_total(U, e, g_t, w_t)
    assert abs(numeric_step(total, w_t) - step_formula(e, g_t, w_t)) < 1e-3
    assert abs(numeric_log(total, w_t) - log_formula(e, g_t, w_t)) < 1e-3
    el = numeric_step(lambda U: current_elastic(U, e, g_t, w_t), w_t)
    inel = numeric_step(lambda U: current_inelastic(U, e, g_t, w_t), w_t)
    assert abs(el + 4 * tp * tm * (tp + tm) / g_t**2) < 1e-3
    assert abs(inel - 4 * tp * tm / g_t**2) < 1e-3

# --- unequal couplings ---
for e in (-0.4, 0.3):
    num = numeric_step(lambda U: current_elastic(U, e, g_t, w_t, 0.7)
                       + current_inelastic(U, e, g_t, w_t, 0.7), w_t)
    assert abs(num - step_formula(e, g_t, w_t, 0.7)) < 1e-3


# --- sign changes located on the numerical current ---
def numeric_crossing(omega, lo, hi):
    root = brentq(lambda e: numeric_step(
        lambda U: current_total(U, e, 1.0, omega), omega), lo, hi, xtol=1e-7)
    return root, 1 / (1 + 4 * root**2)


root_06, cross_06 = numeric_crossing(0.6, 0.3, 0.9)
assert abs(cross_06 - 1 / (2 + 0.6**2)) < 1e-3
log_at_root = numeric_log(lambda U: current_total(U, root_06, 1.0, 0.6), 0.6)
assert abs(log_at_root) < 1e-3
root_hi, cross_hi = numeric_crossing(1.5, 0.75, 1.2)
root_lo, cross_lo = numeric_crossing(1.5, 0.3, 0.7)
assert abs((2 * root_hi)**2 - (1.5**2 + 1)) < 1e-2
assert abs((2 * root_lo)**2 - (1.5**2 - 1)) < 1e-2

# --- worked example: chosen values, vibration that shifts the level ---
gam, omega, M = 1.0, 0.015, 0.030
G0 = 2 * const.e**2 / const.h * 1e6
kB = const.k / const.e
rows = []
for T0 in (1.0, 0.75, 0.5, 0.25):
    e = gam / 2 * np.sqrt(1 / T0 - 1)
    tp, tm = edge_lorentz(e, gam, omega)
    formula = G0 * M**2 * step_formula(e, gam, omega)
    num = G0 * M**2 * numeric_step(lambda U: current_total(U, e, gam, omega), omega)
    assert abs(num - formula) < 1e-4 * G0 * 4 * M**2 / gam**2
    back = G0 * (tp + tm) / 2
    rows.append((T0, e, tp, tm, back, formula, num, 100 * formula / back))
root_ex, cross_ex = numeric_crossing(omega, 0.3, 0.7)
assert abs(cross_ex - 1 / (2 + (omega / gam)**2)) < 1e-4


# --- heating of an undamped mode ---
def rate(U, e, change):
    """Weight of electron transitions E -> E + change at bias U."""
    def fbar(E):
        return 0.5 * ((E < U / 2) * 1.0 + (E < -U / 2) * 1.0)
    cuts = [s * U / 2 - d for s in (1, -1) for d in (0, change)]
    return integrate(lambda E: spectral(E, e, gam) * spectral(E + change, e, gam)
                     * fbar(E) * (1 - fbar(E + change)), cuts)


def population(U, e):
    emit, absorb = rate(U, e, -omega), rate(U, e, omega)
    return emit / (absorb - emit)


def heating_step(e):
    excess = 1e-4 * omega
    slope = population(omega + excess, e) / excess
    per_quantum = integrate(lambda E: -gam / 2 * (green(E, e, gam)**2 * (
        green(E - omega, e, gam) + green(E + omega, e, gam))).imag,
        [-omega / 2, omega / 2])
    return slope * per_quantum


assert abs(population(2 * omega, 0.2) - 0.25) < 2e-3
for T0 in (1.0, 0.5, 0.25):
    e = gam / 2 * np.sqrt(1 / T0 - 1)
    assert abs(heating_step(e) - 4 * T0**2 * (3 - 4 * T0) / 2 / gam**2) < 1e-2
root_heat = brentq(lambda e: step_formula(e, gam, omega) + heating_step(e), 0.2, 0.7)
cross_heat = 1 / (1 + (2 * root_heat / gam)**2)
assert abs(cross_heat - 5 / 8) < 2e-3
hot_step = G0 * M**2 * (step_formula(0.0, gam, omega) + heating_step(0.0))

# --- unequal coupling in the example ---
s_ex = 0.6
root_s = brentq(lambda e: step_formula(e, gam, omega, s_ex), 0.3, 0.7)
cross_s = 4 * s_ex * (1 - s_ex) / (1 + (2 * root_s / gam)**2)
assert abs(cross_s - 2 * s_ex * (1 - s_ex)) < 5e-3


# --- thermal width of the inelastic threshold ---
def thermal(y):
    return -y / np.expm1(-y)


overlap = quad(lambda x: 1 / (1 + np.exp(x - 1.3)) / (1 + np.exp(-x)), -40, 40)[0]
assert abs(overlap - thermal(1.3)) < 1e-7


def curvature(y, d=1e-3):
    return (thermal(y + d) - 2 * thermal(y) + thermal(y - d)) / d**2


peak = curvature(0.01)
width = 2 * brentq(lambda y: curvature(y) - peak / 2, 1.0, 6.0)

# --- other neglected effects, at resonance ---
d_eps = 1e-4
dn = (hartree(0, d_eps, gam, omega, 0.5) - hartree(0, -d_eps, gam, omega, 0.5)) \
    * (-omega / 2) / (2 * d_eps)
softened = np.sqrt(omega * (omega + 2 * M**2 * dn))
damping = M**2 / np.pi * rate(0.0, 0.0, omega)
log_part = log_formula(0.0, gam, omega) * np.log(kB * 4.2 / omega)
log_ratio = log_part / step_formula(0.0, gam, omega)

print(f"self-energy vs exact diagonalization, relative error: {ed_error:.1e}")
print(f"omega/Gamma = 0.6: numerical crossing at T0 = {cross_06:.4f}")
print(f"  formula 1/(2+(omega/Gamma)^2) = {1 / (2 + 0.36):.4f}")
print(f"omega/Gamma = 1.5: numerical crossings at T0 = {cross_hi:.4f}, {cross_lo:.4f}")
print("Example, chosen values, vibration that shifts the level")
print(f"mode energy = {omega * 1e3:.1f} meV, threshold = {omega * 1e3:.1f} mV")
print(f"level width Gamma = {gam:.2f} eV, coupling M = {M * 1e3:.1f} meV")
print(f"2e^2/h = {G0:.3f} uS")
print(f"4 M^2/Gamma^2 = {4 * M**2 / gam**2:.5f}")
for T0, e, tp, tm, back, formula, num, rel in rows:
    print(f"T0 = {T0:.2f}: level = {e:.4f} eV, Tp = {tp:.5f}, Tm = {tm:.5f}")
    print(f"  background = {back:.3f} uS, step/background = {rel:.4f} %")
    print(f"  step: formula = {formula:.6f} uS, numerical = {num:.6f} uS")
print(f"numerical crossing in the example: T0 = {cross_ex:.5f}")
print("Neglected effects for the example")
print(f"thermal width of threshold = {width:.2f} kT")
print(f"  at 4.2 K = {width * kB * 4.2e3:.2f} mV, at 300 K = {width * kB * 3e5:.1f} mV")
print(f"log term, change from omega to kT(4.2 K) off threshold, T0 = 1:")
print(f"  ratio to step = {log_ratio:.4f}")
print(f"undamped mode: step at T0 = 1 is {hot_step:.4f} uS")
print(f"undamped mode: crossing at T0 = {cross_heat:.4f}")
print(f"left share {s_ex:.1f} of Gamma, level above zero: crossing at T0 = {cross_s:.4f}")
print(f"static level shift per electron = {-2 * M**2 / omega:.3f} eV")
print(f"mode softening by electrons, T0 = 1: {(softened - omega) * 1e3:.3f} meV")
print(f"electron-hole damping of mode, T0 = 1: {damping * 1e3:.4f} meV")
print("no test failed")
```

Running it gives:

```
self-energy vs exact diagonalization, relative error: 2.6e-05
omega/Gamma = 0.6: numerical crossing at T0 = 0.4237
  formula 1/(2+(omega/Gamma)^2) = 0.4237
omega/Gamma = 1.5: numerical crossings at T0 = 0.2353, 0.4444
Example, chosen values, vibration that shifts the level
mode energy = 15.0 meV, threshold = 15.0 mV
level width Gamma = 1.00 eV, coupling M = 30.0 meV
2e^2/h = 77.481 uS
4 M^2/Gamma^2 = 0.00360
T0 = 1.00: level = 0.0000 eV, Tp = 0.99978, Tm = 0.99978
  background = 77.463 uS, step/background = -0.3598 %
  step: formula = -0.278680 uS, numerical = -0.278680 uS
T0 = 0.75: level = 0.2887 eV, Tp = 0.75974, Tm = 0.74026
  background = 58.111 uS, step/background = -0.1350 %
  step: formula = -0.078436 uS, numerical = -0.078436 uS
T0 = 0.50: level = 0.5000 eV, Tp = 0.50756, Tm = 0.49256
  background = 38.745 uS, step/background = -0.0000 %
  step: formula = -0.000008 uS, numerical = -0.000008 uS
T0 = 0.25: level = 0.8660 eV, Tp = 0.25328, Tm = 0.24678
  background = 19.372 uS, step/background = 0.0450 %
  step: formula = 0.008716 uS, numerical = 0.008716 uS
numerical crossing in the example: T0 = 0.49994
Neglected effects for the example
thermal width of threshold = 5.44 kT
  at 4.2 K = 1.97 mV, at 300 K = 140.6 mV
log term, change from omega to kT(4.2 K) off threshold, T0 = 1:
  ratio to step = 0.0356
undamped mode: step at T0 = 1 is -0.4180 uS
undamped mode: crossing at T0 = 0.6248
left share 0.6 of Gamma, level above zero: crossing at T0 = 0.4814
static level shift per electron = -0.120 eV
mode softening by electrons, T0 = 1: -1.193 meV
electron-hole damping of mode, T0 = 1: 0.0687 meV
no test failed
```
